# Diffusion of a single vacancy among random traps: a numerical check

```python
# Result under test: a single vacancy on a lattice with a fraction c of traps,
# whose hop rates depend only on the departure site, diffuses with
#     D = D0 / (1 - c + c*K),   K = exp(Eb/kT),   D0 = 3*G0*a^2/2 (triangular).
# G0: hop rate from a free site to one neighbour; G0/K: the same from a trap;
# a: hop length; Eb: trap depth. Tests use units G0 = 1 and a = 1.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, lu_factor, lu_solve
from scipy.optimize import brentq

STEPS = [(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)]
HOPS = np.array([[m + 0.5 * n, np.sqrt(3) / 2 * n] for m, n in STEPS])


def neighbour_table(size):
    index = np.arange(size * size).reshape(size, size)
    return np.array([np.roll(index, (-m, -n), axis=(0, 1)).ravel()
                     for m, n in STEPS])


def generator(rates, table, wavevector):
    """Master-equation matrix; each hop carries the phase exp(i k.hop)."""
    count = table.shape[1]
    sites = np.arange(count)
    matrix = np.zeros((count, count), dtype=complex)
    for d in range(6):
        matrix[table[d], sites] += rates[d] * np.exp(1j * HOPS[d] @ wavevector)
    matrix[sites, sites] -= rates.sum(axis=0)
    return matrix


def diffusion_from_decay(rates, table, angle, k=5e-4):
    """Slowest decay rate divided by k^2, by inverse iteration."""
    direction = np.array([np.cos(angle), np.sin(angle)])
    factors = lu_factor(generator(rates, table, k * direction))
    vector = np.ones(table.shape[1], dtype=complex)
    for _ in range(6):
        new = lu_solve(factors, vector)
        growth = new.sum() / vector.sum()
        vector = new / np.abs(new).max()
    return -(1 / growth).real / k**2


def mean_diffusion(rates, table):
    return 0.5 * (diffusion_from_decay(rates, table, 0.0)
                  + diffusion_from_decay(rates, table, np.pi / 2))


def stationary_state(rates, table):
    matrix = generator(rates, table, np.zeros(2)).real
    matrix[0] = 1.0                      # replace one equation by sum(P) = 1
    right = np.zeros(table.shape[1])
    right[0] = 1.0
    return np.linalg.solve(matrix, right)


def x_spread(rates, table, start, time, k=1e-3):
    """<x^2> from the characteristic function of the summed hop vectors."""
    matrix = generator(rates, table, np.array([k, 0.0]))
    return 2 * (1 - (expm(matrix * time) @ start).sum().real) / k**2


def square_displacement(site_rate, table, start, time):
    """<r^2> as 6 times the time integral of the mean hop rate per neighbour."""
    count = table.shape[1]
    adjacency = np.zeros((count, count))
    for d in range(6):
        adjacency[table[d], np.arange(count)] += 1
    root = np.sqrt(site_rate)
    symmetric = root[:, None] * (adjacency - 6 * np.eye(count)) * root[None, :]
    values, vectors = np.linalg.eigh(symmetric)
    values = np.minimum(values, -1e-14)
    integral = np.expm1(values * time) / values
    return 6 * np.sum((vectors.T @ root) * (vectors.T @ (root * start)) * integral)


def trap_formula(c, K):
    return 1.5 / (1 - c + c * K)


def departure_rates(weight):
    return np.tile(1 / weight, (6, 1))


# ---- tests on a small cell with many traps ----
rng = np.random.default_rng(7)
table = neighbour_table(12)
sites = table.shape[1]
K_test, traps_test = 20.0, 18
c_test = traps_test / sites
expected = trap_formula(c_test, K_test)
scattered = rng.choice(sites, traps_test, replace=False)
stripe = np.arange(traps_test)
decay_results = []
for chosen in (scattered, stripe):
    weight = np.ones(sites)
    weight[chosen] = K_test
    rates = departure_rates(weight)
    for angle in (0.0, 1.1):
        value = diffusion_from_decay(rates, table, angle)
        decay_results.append(value)
        assert abs(value / expected - 1) < 5e-4
    equilibrium = stationary_state(rates, table)
    assert np.allclose(equilibrium, weight / weight.sum(), rtol=1e-8)
    for time in (0.2, 5.0, 200.0):
        spread = x_spread(rates, table, equilibrium, time)
        assert abs(spread / (2 * expected * time) - 1) < 5e-4

# uniformly random start: fast at first, same slope at late times
weight = np.ones(sites)
weight[scattered] = K_test
rates = departure_rates(weight)
uniform = np.ones(sites) / sites
for time in (0.2, 5.0, 50.0):
    direct = 2 * x_spread(rates, table, uniform, time)
    assert abs(square_displacement(1 / weight, table, uniform, time) / direct - 1) < 5e-4
early = x_spread(rates, table, uniform, 0.01) / 0.02
late = (square_displacement(1 / weight, table, uniform, 2000.0)
        - square_displacement(1 / weight, table, uniform, 1000.0)) / 4000.0
assert early > 1.5 * expected
assert abs(late / expected - 1) < 1e-4

# saddles that follow the mean energy of both end sites break the formula
midpoint = np.array([np.sqrt(weight[table[d]] / weight) for d in range(6)])
assert np.allclose(stationary_state(midpoint, table), weight / weight.sum(), rtol=1e-8)
D_midpoint_test = mean_diffusion(midpoint, table)
assert D_midpoint_test > 1.1 * expected

# many vacancies, one per site: independent site occupations are stationary
gas_K, activity = np.array([1.0, 3.0, 20.0, 7.0]), 0.1
change = {s: 0.0 for s in itertools.product((0, 1), repeat=4)}
for state in change:
    probability = np.prod((activity * gas_K) ** np.array(state))
    for i, j in itertools.permutations(range(4), 2):
        if state[i] == 1 and state[j] == 0:
            target = list(state)
            target[i], target[j] = 0, 1
            change[state] -= probability / gas_K[i]
            change[tuple(target)] += probability / gas_K[i]
assert max(abs(v) for v in change.values()) < 1e-12

# ---- example: sulfur vacancy in one sulfur plane of monolayer MoS2 ----
kB = const.k / const.e                   # eV/K
a_nm, barrier, attempt = 0.32, 2.3, 1e13  # rough typical: nm, eV, 1/s
depth, T, anneal = 0.5, 900.0, 3600.0    # eV (chosen), K, s
kT = kB * T
K = np.exp(depth / kT)
size = 30
table = neighbour_table(size)
sites = size * size
is_trap = np.zeros(sites, dtype=bool)
dopants = [(4, 5), (14, 22), (24, 11)]
for m, n in dopants:                     # three sulfur sites around each dopant
    for dm, dn in ((0, 0), (1, 0), (0, 1)):
        is_trap[(m + dm) * size + n + dn] = True
c = is_trap.mean()
weight = np.where(is_trap, K, 1.0)
rates = departure_rates(weight)
denominator = 1 - c + c * K
trapped = c * K / denominator
G0 = attempt * np.exp(-barrier / kT)
D0 = 1.5 * G0 * a_nm**2
D = D0 / denominator
D_cell = mean_diffusion(rates, table)
assert abs(D_cell / trap_formula(c, K) - 1) < 5e-4
assert abs(stationary_state(rates, table)[is_trap].sum() - trapped) < 1e-7

# trap part of the activation energy from the master equation at two temperatures
beta, shift = 1 / kT, 0.005 / kT
logs = [np.log(mean_diffusion(departure_rates(
    np.where(is_trap, np.exp(depth * b), 1.0)), table))
    for b in (beta - shift, beta + shift)]
trap_energy = (logs[0] - logs[1]) / (2 * shift)
assert abs(trap_energy - trapped * depth) < 2e-3

# temperature at which traps hold half of the equilibrium weight
T_half = depth / (kB * np.log((1 - c) / c))
half_weight = np.where(is_trap, np.exp(depth / (kB * T_half)), 1.0)
half = stationary_state(departure_rates(half_weight), table)[is_trap].sum()
assert abs(half - 0.5) < 1e-7

# neglected effects
both = np.array([is_trap & is_trap[table[d]] for d in range(6)])
easy_inside = np.where(both, 1.0, rates)  # dopant-internal hops keep barrier Em
ratio_inside = mean_diffusion(easy_inside, table) / D_cell
midpoint = np.array([np.sqrt(weight[table[d]] / weight) for d in range(6)])
ratio_midpoint = mean_diffusion(midpoint, table) / D_cell
uniform = np.ones(sites) / sites
excess = square_displacement(1 / weight, table, uniform, G0 * anneal) \
    / (4 * trap_formula(c, K) * G0 * anneal) - 1
site_density = 2 / (np.sqrt(3) * a_nm**2)  # sulfur sites per nm^2 in one plane


def crowding(density_cm2):
    """Trap filling and hop rate per vacancy relative to a single vacancy."""
    filling = density_cm2 * 1e-14 / site_density

    def occupation(z):
        return z * weight / (1 + z * weight)
    z = brentq(lambda y: occupation(y).mean() - filling, 1e-14, 1.0, xtol=1e-15)
    occ = occupation(z)
    hops = sum((occ * rates[d] * (1 - occ[table[d]])).sum() for d in range(6))
    return filling, occ[is_trap].mean(), hops / (6 * occ.sum()) * denominator


length = np.sqrt(4 * D * anneal)
dopants_seen = np.pi * length**2 * site_density * c / 3
scatter = c * (K - 1) / denominator / np.sqrt(dopants_seen)
sampled_c = c * rng.poisson(dopants_seen, 200000) / dopants_seen
sampled_D = trap_formula(sampled_c, K)
assert abs(sampled_D.std() / sampled_D.mean() / scatter - 1) < 0.2  # linearised
tunnelling = (const.h * attempt / (const.k * T))**2 / 24
G0_use = attempt * np.exp(-barrier / (kB * 400.0))

print(f"Test cell: sites {table.shape[1] if False else 144}, traps {traps_test}, K = {K_test:.0f}")
print(f"Test cell: trap fraction c = {c_test:.4f}")
print(f"Test cell: D from formula = {expected:.5f} G0 a^2")
for name, value in zip(("scattered, 0 rad", "scattered, 1.1 rad",
                        "stripe, 0 rad", "stripe, 1.1 rad"), decay_results):
    print(f"Test cell: D from decay, {name} = {value:.5f} G0 a^2")
print(f"Test cell: early D, random start = {early:.4f} G0 a^2")
print(f"Test cell: late D, random start = {late:.5f} G0 a^2")
print(f"Test cell: D with midpoint saddles = {D_midpoint_test:.4f} G0 a^2")
print(f"Hop length a = {a_nm:.2f} nm")
print(f"Migration barrier Em = {barrier:.2f} eV")
print(f"Attempt frequency = {attempt:.1e} 1/s")
print(f"Trap depth Eb = {depth:.2f} eV")
print(f"Anneal: T = {T:.0f} K, time = {anneal:.0f} s")
print(f"Example cell: sites {sites}, dopants {len(dopants)}, traps {is_trap.sum()}")
print(f"Trap fraction c = {c:.4f}")
print(f"kT = {kT:.5f} eV")
print(f"K = exp(Eb/kT) = {K:.2f}")
print(f"Denominator 1-c+cK = {denominator:.4f}")
print(f"Free hop rate G0 = {G0:.4f} 1/s per neighbour")
print(f"Mean stay on a free site = {1 / (6 * G0):.4f} s")
print(f"Mean stay on a trap = {K / (6 * G0):.2f} s")
print(f"D0 = {D0:.4f} nm^2/s = {D0 * 1e-14:.3e} cm^2/s")
print(f"D = {D:.5f} nm^2/s = {D * 1e-14:.3e} cm^2/s")
print(f"D from decay in example cell = {D_cell * G0 * a_nm**2:.5f} nm^2/s")
print(f"Trapped fraction f = {trapped:.4f}")
print(f"Activation energy Em + f Eb = {barrier + trapped * depth:.4f} eV")
print(f"Trap part f Eb = {trapped * depth:.4f} eV")
print(f"Trap part from decay rates = {trap_energy:.4f} eV")
print(f"Half-trapped temperature = {T_half:.0f} K")
print(f"Length sqrt(4Dt), with traps = {length:.2f} nm")
print(f"Length sqrt(4D0t), no traps = {np.sqrt(4 * D0 * anneal):.2f} nm")
print(f"Sulfur sites in one plane = {site_density:.3f} per nm^2")
for density in (1e12, 1e13):
    filling, trap_filling, hop_ratio = crowding(density)
    print(f"Vacancies {density:.0e} per cm^2: site fraction = {filling:.5f}")
    print(f"  mean trap occupation = {trap_filling:.4f}")
    print(f"  hop rate / single-vacancy value = {hop_ratio:.3f}")
print(f"D ratio, easy hops within a dopant = {ratio_inside:.4f}")
print(f"D ratio, midpoint saddles = {ratio_midpoint:.4f}")
print(f"Excess <r^2>, random start, full anneal, this small periodic cell only = {100 * excess:.2f} %")
print(f"Dopants in disc of radius sqrt(4Dt) = {dopants_seen:.1f}")
print(f"Scatter of D from dopant count = {100 * scatter:.1f} %")
print(f"Leading tunnelling correction to rate = {100 * tunnelling:.2f} %")
for other in (depth - 0.1, depth + 0.1):
    changed = D0 / (1 - c + c * np.exp(other / kT))
    print(f"D for Eb = {other:.1f} eV: {changed:.5f} nm^2/s")
print(f"Mean stay on a free site at 400 K = {1 / (6 * G0_use):.2e} s")
print("PASS")
```

Printed output:

```
Test cell: sites 144, traps 18, K = 20
Test cell: trap fraction c = 0.1250
Test cell: D from formula = 0.44444 G0 a^2
Test cell: D from decay, scattered, 0 rad = 0.44444 G0 a^2
Test cell: D from decay, scattered, 1.1 rad = 0.44444 G0 a^2
Test cell: D from decay, stripe, 0 rad = 0.44444 G0 a^2
Test cell: D from decay, stripe, 1.1 rad = 0.44444 G0 a^2
Test cell: early D, random start = 1.3174 G0 a^2
Test cell: late D, random start = 0.44444 G0 a^2
Test cell: D with midpoint saddles = 0.6964 G0 a^2
Hop length a = 0.32 nm
Migration barrier Em = 2.30 eV
Attempt frequency = 1.0e+13 1/s
Trap depth Eb = 0.50 eV
Anneal: T = 900 K, time = 3600 s
Example cell: sites 900, dopants 3, traps 9
Trap fraction c = 0.0100
kT = 0.07756 eV
K = exp(Eb/kT) = 630.78
Denominator 1-c+cK = 7.2978
Free hop rate G0 = 1.3200 1/s per neighbour
Mean stay on a free site = 0.1263 s
Mean stay on a trap = 79.65 s
D0 = 0.2027 nm^2/s = 2.027e-15 cm^2/s
D = 0.02778 nm^2/s = 2.778e-16 cm^2/s
D from decay in example cell = 0.02778 nm^2/s
Trapped fraction f = 0.8643
Activation energy Em + f Eb = 2.7322 eV
Trap part f Eb = 0.4322 eV
Trap part from decay rates = 0.4322 eV
Half-trapped temperature = 1263 K
Length sqrt(4Dt), with traps = 20.00 nm
Length sqrt(4D0t), no traps = 54.03 nm
Sulfur sites in one plane = 11.276 per nm^2
Vacancies 1e+12 per cm^2: site fraction = 0.00089
  mean trap occupation = 0.0758
  hop rate / single-vacancy value = 1.068
Vacancies 1e+13 per cm^2: site fraction = 0.00887
  mean trap occupation = 0.6254
  hop rate / single-vacancy value = 2.143
D ratio, easy hops within a dopant = 1.0067
D ratio, midpoint saddles = 1.0463
Excess <r^2>, random start, full anneal, this small periodic cell only = 7.63 %
Dopants in disc of radius sqrt(4Dt) = 47.2
Scatter of D from dopant count = 12.6 %
Leading tunnelling correction to rate = 1.18 %
D for Eb = 0.4 eV: 0.07434 nm^2/s
D for Eb = 0.6 eV: 0.00849 nm^2/s
Mean stay on a free site at 400 K = 1.59e+15 s
PASS
```
